# Trap spacing of a chalcogenide selector from one current ratio: verification in Python

```python
"""Trap spacing from one current ratio of a chalcogenide selector.

Result under test: if I = I0*sinh(q V s/(2 k T L)), then
    s = (2 k T L/(q V1)) * arccosh(R/2),   R = I(2 V1)/I(V1) > 2.
s: trap spacing (nm), L: film thickness (nm), V: voltage (V), T: temperature (K),
F = V/L: field (V/nm), kT: thermal energy (eV), Ea: zero-field barrier (eV).
The independent road finds barrier tops on a tilted energy landscape and solves
the steady-state master equation for hopping on a ring of traps.
Neglected effects are then sized: disorder, Coulomb barriers, tunnelling, heating.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_EV = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
WAVE = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9  # 1/(nm sqrt(eV))

L, V1, V2, R, T = 20.0, 0.75, 1.5, 20.0, 300.0
Ea = 0.35
kT = K_EV * T
F1, F2 = V1 / L, V2 / L


def spacing_from_ratio(ratio):
    return 2 * kT * L / V1 * np.arccosh(ratio / 2)


def tent_landscape(gap, field, barrier=Ea):
    x = np.linspace(0, gap, 2001)
    energy = barrier * (1 - np.abs(2 * x / gap - 1)) - field * x
    return x, energy


def ring_current(gaps, field, thermal=kT):
    """Steady net hopping rate per ring, from the master equation."""
    n = len(gaps)
    forward, backward = np.zeros(n), np.zeros(n)
    for i, gap in enumerate(gaps):
        energy = tent_landscape(gap, field)[1]
        top = energy.max()
        forward[i] = np.exp(-(top - energy[0]) / thermal)
        backward[i] = np.exp(-(top - energy[-1]) / thermal)
    matrix = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        matrix[i, i] -= forward[i]
        matrix[j, i] += forward[i]
        matrix[j, j] -= backward[i]
        matrix[i, j] += backward[i]
    matrix /= np.abs(matrix).max()
    matrix[-1, :] = 1.0
    rhs = np.zeros(n)
    rhs[-1] = 1.0
    p = np.linalg.solve(matrix, rhs)
    return p[0] * forward[0] - p[1] * backward[0]


def ring_ratio(gaps, low=F1, high=F2, thermal=kT):
    return ring_current(gaps, high, thermal) / ring_current(gaps, low, thermal)


# Main result and its independent check
x1 = np.arccosh(R / 2)
s = spacing_from_ratio(R)
ratio_ring = ring_ratio([s] * 6)
s_ring = brentq(lambda g: ring_ratio([g] * 6) - R, 2.0, 7.0)
assert abs(ratio_ring / R - 1) < 1e-7
assert abs(s_ring / s - 1) < 1e-7
assert round(s, 1) == 4.1
s_forward_only = 2 * kT * L / V1 * np.log(R)
assert abs(s_forward_only / s - 1) < 0.002

# The top stays at the midpoint only while the tent is steeper than the field
x_grid, energy = tent_landscape(s, F2)
assert abs(x_grid[energy.argmax()] - s / 2) < 1e-9
weak_barrier = 0.10
x_grid, energy = tent_landscape(s, F2, weak_barrier)
assert 2 * weak_barrier / s < F2 and x_grid[energy.argmax()] < 0.01 * s

# Predictions that further data could refute
V_mid, T_hot = 1.125, 350.0
mid_sinh = np.sinh(x1 * V_mid / V1) / np.sinh(x1)
hot_ratio = 2 * np.cosh(x1 * T / T_hot)
assert abs(ring_ratio([s] * 6, F1, V_mid / L) / mid_sinh - 1) < 1e-7
assert abs(ring_ratio([s] * 6, thermal=K_EV * T_hot) / hot_ratio - 1) < 1e-7


# Barrier between two Coulomb traps; current taken as the net hopping rate,
# with no extra drift factor proportional to F
def coulomb_top(gap, field, strength):
    """Energy and position of the saddle between two attractive centres."""
    def slope(r):
        return strength * (1 / r**2 - 1 / (gap - r)**2) - field
    r = brentq(slope, 1e-4, gap / 2, xtol=1e-13)
    return -strength * (1 / r + 1 / (gap - r)) - field * r, r


def coulomb_rate(gap, field, strength):
    lowering = -4 * strength / gap - coulomb_top(gap, field, strength)[0]
    return np.exp(lowering / kT) * (1 - np.exp(-field * gap / kT))


def coulomb_ratio(gap, eps_r, high=F2):
    c = COULOMB / eps_r
    return coulomb_rate(gap, high, c) / coulomb_rate(gap, F1, c)


tiny = 1e-5
c10 = COULOMB / 10
small_lowering = -4 * c10 / s - coulomb_top(s, tiny, c10)[0]
assert abs(small_lowering / (tiny * s / 2) - 1) < 1e-3
gap_grid = np.linspace(1, 60, 237)
coulomb_table = []
for eps_r in (6.0, 10.0, 15.0):
    best = max(coulomb_ratio(g, eps_r) for g in gap_grid)
    coulomb_table.append((eps_r, coulomb_ratio(s, eps_r), best))
assert coulomb_table[1][2] < R and coulomb_table[2][2] < R

# Isolated Coulomb traps that give the same ratio without any spacing, if the
# current follows the escape rate alone; a drift factor F would change the fit
c_pf = (kT * np.log(R) / (2 * (np.sqrt(F2) - np.sqrt(F1))))**2
eps_pf = COULOMB / c_pf
mid_pf = np.exp(2 * np.sqrt(c_pf) * (np.sqrt(V_mid / L) - np.sqrt(F1)) / kT)
assert abs(coulomb_ratio(2000.0, eps_pf) / R - 1) < 1e-3
assert abs(coulomb_ratio(2000.0, eps_pf, V_mid / L) / mid_pf - 1) < 1e-3
assert mid_pf > 1.05 * mid_sinh

# Unequal gaps with the same mean
spread = 0.30
ratio_disorder = ring_ratio([s * (1 + spread), s * (1 - spread)] * 3)
s_disorder = spacing_from_ratio(ratio_disorder)
assert s_disorder < s


# Tunnelling through the tent barrier
def tunnel_exponent(depth, field, mass):
    """WKB exponent at an energy lying 'depth' below the barrier top."""
    rise, fall = 2 * Ea / s - field, 2 * Ea / s + field
    return 4 / 3 * WAVE * np.sqrt(mass) * depth**1.5 * (1 / rise + 1 / fall)


def tunnel_factors(field, mass):
    """Total/over-barrier rate: continuum of energies, and trap level only.

    The continuum is assumed to reach down to the bottom of the tent, although
    a real well has no states below its lowest quantum level.
    """
    top = Ea - field * s / 2

    def weight(depth):
        return np.exp(depth / kT - tunnel_exponent(depth, field, mass)) / kT
    return 1 + quad(weight, 0, top)[0], 1 + kT * weight(top)


for field in (F1, F2):
    top = Ea - field * s / 2

    def momentum(x):
        u = Ea * (1 - abs(2 * x / s - 1)) - field * x
        return WAVE * np.sqrt(max(u, 0.0))
    end = s / 2 + top / (2 * Ea / s + field)
    direct = 2 * (quad(momentum, 0, s / 2)[0] + quad(momentum, s / 2, end)[0])
    assert abs(direct / tunnel_exponent(top, field, 1.0) - 1) < 1e-5

tunnel_table = []
for mass in (0.3, 1.0):
    low, high = tunnel_factors(F1, mass), tunnel_factors(F2, mass)
    changed = R * high[0] / low[0]
    changed_level = R * high[1] / low[1]
    assert changed < R
    tunnel_table.append((mass, low, high, changed, changed_level))

# Heating at the higher voltage, and voltage lost at the contacts
heating = 5.0
kT_warm = K_EV * (T + heating)


def heated_ratio(gap):
    warm = np.exp(-Ea / kT_warm) * np.sinh(F2 * gap / (2 * kT_warm))
    return warm / (np.exp(-Ea / kT) * np.sinh(F1 * gap / (2 * kT)))


s_heated = brentq(lambda g: heated_ratio(g) - R, 1, 10)


def spacing_for_voltages(low, high):
    def miss(g):
        return np.sinh(high * g / (2 * kT * L)) / np.sinh(low * g / (2 * kT * L)) - R
    return brentq(miss, 0.5, 12)


drop = 0.10
s_constant_drop = spacing_for_voltages(V1 - drop, V2 - drop)
s_fraction_drop = spacing_for_voltages(V1 * (1 - drop), V2 * (1 - drop))
assert abs(s_constant_drop / s - 1) < 0.01
assert abs(s_fraction_drop * (1 - drop) / s - 1) < 1e-8

print(f"Film thickness: {L:.1f} nm; temperature: {T:.0f} K")
print(f"Voltages: {V1:.2f} V and {V2:.2f} V; current ratio: {R:.1f}")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Fields: {10*F1:.3f} and {10*F2:.3f} MV/cm")
print(f"x1 = arccosh(R/2): {x1:.5f}")
print(f"Inferred trap spacing: {s:.4f} nm = {10*s:.2f} angstrom")
print(f"Ratio from master equation at this spacing: {ratio_ring:.6f}")
print(f"Spacing from master equation by root finding: {s_ring:.4f} nm")
print(f"Spacing if backward hops are dropped: {s_forward_only:.4f} nm")
print(f"Backward/forward hop rate at V1: {np.exp(-2*x1):.5f}")
print(f"Barrier lowering at V1, V2: {F1*s/2:.4f}, {F2*s/2:.4f} eV")
print(f"Hops across film L/s: {L/s:.2f}")
print(f"Rough trap density 1/s^3: {1e21/s**3:.2e} cm^-3")
print(f"Rough activation energy used for limits: {Ea:.2f} eV")
print(f"Tent slope 2Ea/s: {20*Ea/s:.3f} MV/cm (as a field)")
print(f"Sinh law, I({V_mid:.3f} V)/I({V1:.2f} V): {mid_sinh:.3f}")
print(f"Sinh law, ratio I(V2)/I(V1) at {T_hot:.0f} K: {hot_ratio:.3f}")
print(f"Isolated Coulomb traps, no drift factor, eps_r giving the same R: {eps_pf:.2f}")
print(f"Isolated traps, no drift factor, I({V_mid:.3f} V)/I({V1:.2f} V): {mid_pf:.3f}")
for ratio in (0.9 * R, 1.1 * R):
    print(f"Spacing if measured ratio is {ratio:.1f}: {spacing_from_ratio(ratio):.3f} nm")
print(f"Spacing with {heating:.0f} K heating at V2 only: {s_heated:.3f} nm")
print(f"Spacing, constant {drop:.2f} V contact drop: {s_constant_drop:.3f} nm")
print(f"Spacing, {100*drop:.0f}% of voltage lost at contacts: {s_fraction_drop:.3f} nm")
print(f"Gaps alternating +/-{100*spread:.0f}% about s: ratio {ratio_disorder:.3f}")
print(f"  spacing the formula would then report: {s_disorder:.3f} nm")
for eps_r, at_s, best in coulomb_table:
    print(f"Coulomb pair, eps_r {eps_r:.0f}: ratio at s {at_s:.2f}")
    print(f"  largest ratio for spacings 1 to 60 nm: {best:.2f}")
for mass, low, high, changed, changed_level in tunnel_table:
    print(f"Tunnelling, mass {mass:.1f} m_e, total/over-barrier rate:")
    print(f"  continuum of energies at V1, V2: {low[0]:.2f}, {high[0]:.2f}")
    print(f"  trap level only at V1, V2: {low[1]:.3f}, {high[1]:.3f}")
    print(f"  ratio at s, continuum: {changed:.2f}; level only: {changed_level:.2f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film thickness: 20.0 nm; temperature: 300 K
Voltages: 0.75 V and 1.50 V; current ratio: 20.0
Thermal energy kT: 0.025852 eV
Fields: 0.375 and 0.750 MV/cm
x1 = arccosh(R/2): 2.99322
Inferred trap spacing: 4.1270 nm = 41.27 angstrom
Ratio from master equation at this spacing: 20.000000
Spacing from master equation by root finding: 4.1270 nm
Spacing if backward hops are dropped: 4.1304 nm
Backward/forward hop rate at V1: 0.00251
Barrier lowering at V1, V2: 0.0774, 0.1548 eV
Hops across film L/s: 4.85
Rough trap density 1/s^3: 1.42e+19 cm^-3
Rough activation energy used for limits: 0.35 eV
Tent slope 2Ea/s: 1.696 MV/cm (as a field)
Sinh law, I(1.125 V)/I(0.75 V): 4.477
Sinh law, ratio I(V2)/I(V1) at 350 K: 13.086
Isolated Coulomb traps, no drift factor, eps_r giving the same R: 6.18
Isolated traps, no drift factor, I(1.125 V)/I(0.75 V): 5.081
Spacing if measured ratio is 18.0: 3.981 nm
Spacing if measured ratio is 22.0: 4.259 nm
Spacing with 5 K heating at V2 only: 3.949 nm
Spacing, constant 0.10 V contact drop: 4.123 nm
Spacing, 10% of voltage lost at contacts: 4.586 nm
Gaps alternating +/-30% about s: ratio 9.246
  spacing the formula would then report: 3.050 nm
Coulomb pair, eps_r 6: ratio at s 10.25
  largest ratio for spacings 1 to 60 nm: 20.86
Coulomb pair, eps_r 10: ratio at s 7.52
  largest ratio for spacings 1 to 60 nm: 10.53
Coulomb pair, eps_r 15: ratio at s 5.74
  largest ratio for spacings 1 to 60 nm: 6.84
Tunnelling, mass 0.3 m_e, total/over-barrier rate:
  continuum of energies at V1, V2: 233.40, 65.35
  trap level only at V1, V2: 52.573, 17.800
  ratio at s, continuum: 5.60; level only: 6.77
Tunnelling, mass 1.0 m_e, total/over-barrier rate:
  continuum of energies at V1, V2: 21.48, 12.72
  trap level only at V1, V2: 1.221, 1.338
  ratio at s, continuum: 11.84; level only: 21.91
ALL CHECKS PASSED
```
